**Second-order hyperfine mixing of 2³S and 2¹S in ³He and its bias on δr²**

The contact interaction C Σ sᵢ·I δ³(rᵢ), with C = (2π/3)α² g_e g_h m/m_p, raises 2¹S and lowers 2³S(F=1/2) by δ = (3/16)C²D²/Δ (`mix`), where D = ⟨2¹S|δ₁−δ₂|2³S⟩ and Δ is the singlet–triplet gap. The centroid line moves by 4δ/3, which biases δr² = r²(³He) − r²(⁴He) by (4δ/3)/K, with K = (2π/3)Z(ρ_S−ρ_T) and ρ = ⟨δ₁+δ₂⟩. The program solves nonrelativistic helium at infinite nuclear mass in a perimetric Laguerre basis of 455 functions. It asserts the factor 8π/3 from a symbolic curl, C against SI moments, the size formula against a uniform sphere, the limit without repulsion, the virial ratio, norm and energy on a second grid, direct against Drachman δ-integrals, and basis convergence. It also asserts δ, 4δ/3, the unmoved F=3/2 level, a synthetic radius extraction and the neighbouring-state terms against diagonalization of explicit space, electron-spin and nuclear-spin matrices. The output gives δ = 2.511×10⁻¹⁰ eV (60.7 kHz), 4δ/3 = 3.348×10⁻¹⁰ eV (81 kHz), K = −8.87 eV/Å² and a bias of −3.77×10⁻¹¹ Å² (−0.377 fm²), 38% of a rough δr² of 1×10⁻¹⁰ Å². The nearest omitted S states sum to −1.5% of 4δ/3. This partial sum neither gives nor bounds the remainder: the full second-order sum of a point contact interaction diverges at high intermediate energies and needs a short-distance treatment, which is not included here.

## Verification by program

```python
# Second-order hyperfine mixing of 2 3S1 and 2 1S0 in 3He (atomic units inside).
# H = C sum_i s_i.I delta(r_i),  C = (2 pi/3) alpha^2 g_e g_h m/m_p.
# rho = <delta1+delta2>, D = <2 1S|delta1-delta2|2 3S>, gap = E(2 1S)-E(2 3S).
# Under test: mix = (3/16) C^2 D^2/gap raises 2 1S, lowers 2 3S(F=1/2), leaves F=3/2;
# the centroid line moves by 4 mix/3; size coefficient K = (2 pi/3) Z (rho_S-rho_T);
# an uncorrected isotope shift biases dr2 = r2(3He)-r2(4He) by (4 mix/3)/K.
# Wave functions: Laguerre basis in u=r2+r12-r1, v=r1+r12-r2, w=r1+r2-r12.
import numpy as np, sympy as sp
from numpy.polynomial.laguerre import laggauss
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants as pc, alpha, mu_0, e as qe, h
from scipy.integrate import quad
pi = np.pi
Z, a, b, OM = 2.0, 2.0, 0.6, 12
Ha = pc['Hartree energy in eV'][0]
a0 = pc['Bohr radius'][0]*1e10
kHz = qe/h/1e3
ge, gh = abs(pc['electron g factor'][0]), pc['helion g factor'][0]
mp_ratio = pc['electron-proton mass ratio'][0]
C = 2*pi/3*alpha**2*ge*gh*mp_ratio
C_si = -(2*mu_0/3)*4*pc['electron mag. mom.'][0]*pc['helion mag. mom.'][0]/qe*1e30
assert abs(C*Ha*a0**3/C_si-1) < 1e-6

# contact coefficient: integral of B_z = (curl A)_z for a Gaussian-smeared unit dipole
X, Y, W = sp.symbols('x y z', real=True)
R = sp.sqrt(X**2+Y**2+W**2)
g = (sp.erf(R)-2*R*sp.exp(-R**2)/sp.sqrt(sp.pi))/R**3
Bz = sp.lambdify((X, Y, W), sp.diff(X*g, X)+sp.diff(Y*g, Y), ['scipy', 'numpy'])
xr, wr = leggauss(60); xc, wc = leggauss(12)
rr, cc = np.meshgrid(4*(xr+1), xc, indexing='ij')
flux = 2*pi*np.sum(np.outer(4*wr, wc)*rr**2*Bz(rr*np.sqrt(1-cc**2), 0*rr, rr*cc))
assert abs(flux/(8*pi/3)-1) < 1e-7
# size shift: hydrogenic 1s, uniform sphere, r2 = 3 Rn^2/5, error of order Z Rn
Rn = 1e-4
sh = quad(lambda r: (Z*r-Z*r*r*(1.5/Rn-r*r/(2*Rn**3)))*4*Z**3*np.exp(-2*Z*r),
          0, Rn, epsabs=0, epsrel=1e-10)[0]
assert abs(sh/(2*pi/3*Z*0.6*Rn**2*Z**3/pi)-1) < 1e-3

def lag(x, s):
    # L_n(s x) and d/dx of L_n(s x) exp(-s x/2), exponential stripped
    y = s*x; L = np.zeros((OM+1, x.size)); dL = np.zeros_like(L)
    L[0] = 1; L[1] = 1-y; dL[1] = -1
    for n in range(1, OM):
        L[n+1] = ((2*n+1-y)*L[n]-n*L[n-1])/(n+1); dL[n+1] = dL[n]-L[n]
    return L, s*(dL-0.5*L)
idx = np.array([(l, m, n) for l in range(OM+1) for m in range(OM+1-l) for n in range(OM+1-l-m)])
def to_r(f, fu, fv, fw, ex):
    d1, d2, d12 = -fu+fv+fw, fu-fv+fw, fu+fv-fw
    return (f, d2, d1, d12) if ex else (f, d1, d2, d12)
def basis(u, v, w, ex):
    if ex: u, v = v, u
    (U, dU), (V, dV), (Wl, dW) = lag(u, b), lag(v, a), lag(w, a+b)
    l, m, n = idx.T
    return to_r(U[l]*V[m]*Wl[n], dU[l]*V[m]*Wl[n], U[l]*dV[m]*Wl[n], U[l]*V[m]*dW[n], ex)
def state(c, u, v, w, ex):
    if ex: u, v = v, u
    (U, dU), (V, dV), (Wl, dW) = lag(u, b), lag(v, a), lag(w, a+b)
    T = np.zeros((OM+1,)*3); T[tuple(idx.T)] = c
    A0, A1 = T@Wl, T@dW
    B0, Bv, Bw = (A0*V).sum(1), (A0*dV).sum(1), (A1*V).sum(1)
    return to_r((B0*U).sum(0), (B0*dU).sum(0), (Bv*U).sum(0), (Bw*U).sum(0), ex)
expo = {False: (a, b), True: (b, a)}      # exponents of r1 and r2
def geom(u, v, w):
    r1, r2, r12 = (v+w)/2, (u+w)/2, (u+v)/2
    return (r1, r2, r12, (r1**2+r12**2-r2**2)/(2*r1*r12), (r2**2+r12**2-r1**2)/(2*r2*r12))
def matrices(ex):
    p, q = a+expo[ex][0], b+expo[ex][1]
    x, wt = laggauss(OM+3); su, sv, sw = q/2, p/2, (p+q)/2
    u, v, w = [t.ravel() for t in np.meshgrid(x/su, x/sv, x/sw, indexing='ij')]
    r1, r2, r12, c1, c2 = geom(u, v, w)
    G = np.einsum('i,j,k->ijk', wt/su, wt/sv, wt/sw).ravel()*2*pi**2*r1*r2*r12
    A = basis(u, v, w, False); B = basis(u, v, w, True) if ex else A
    S = (A[0]*G)@B[0].T
    Vn = (A[0]*(G*(-Z/r1-Z/r2)))@B[0].T
    Ve = (A[0]*(G/r12))@B[0].T
    T = 0.5*((A[1]*G)@(B[1]+c1*B[3]).T+(A[2]*G)@(B[2]+c2*B[3]).T
             + (A[3]*G)@(2*B[3]+c1*B[1]+c2*B[2]).T)
    return [0.5*(M+M.T) for M in (S, T, Vn, Ve)]
Md, Me = matrices(False), matrices(True)
def solve(par, om, lam):
    k = np.where(idx.sum(1) <= om)[0]; ix = np.ix_(k, k)
    S, T, Vn, Ve = [(d+par*x)[ix] for d, x in zip(Md, Me)]
    nrm = 1/np.sqrt(np.diag(S))
    s, Us = np.linalg.eigh(S*np.outer(nrm, nrm)); keep = s > 1e-10*s.max()
    Xo = nrm[:, None]*Us[:, keep]/np.sqrt(s[keep])
    E, Y0 = np.linalg.eigh(Xo.T@(T+Vn+lam*Ve)@Xo)
    out = []
    for j in range(3):
        ck = Xo@Y0[:, j]; c = np.zeros(len(idx)); c[k] = ck
        out.append(dict(E=E[j], c=c, par=par, vir=ck@(Vn+lam*Ve)@ck/(ck@T@ck)))
    return out
def delta_direct(A, B):
    x, wt = laggauss(OM+3); tot = 0
    for ea in (False, True):
        for eb in (False, True):
            q = expo[ea][1]+expo[eb][1]; r = x/q; o = 0*r
            sg = (A['par'] if ea else 1)*(B['par'] if eb else 1)
            tot += sg*0.5*4*pi*np.sum(wt/q*r*r*state(A['c'], 2*r, o, o, ea)[0]*state(B['c'], 2*r, o, o, eb)[0])
    return tot
def second_grid(S, T, lam):
    # grid (u, r1, t), v = 2 r1 t, w = 2 r1 (1-t): norm, energy and Drachman <delta1>
    x, wt = laggauss(OM+4); xt, wtt = leggauss(48); t = (xt+1)/2
    res = np.zeros((3, 3))
    for ea in (False, True):
        for eb in (False, True):
            p, q = expo[ea][0]+expo[eb][0], expo[ea][1]+expo[eb][1]
            sr = p+q*(1-t); rg = x[:, None]/sr; one = np.ones((len(x), 1, 1))
            u = ((x/(q/2))[:, None, None]*np.ones_like(rg)).ravel()
            v, w = (one*(2*rg*t)).ravel(), (one*(2*rg*(1-t))).ravel()
            r1, r2, r12, c1, c2 = geom(u, v, w)
            G = ((wt/(q/2))[:, None, None]*(wt[:, None]*wtt/2/sr)).ravel()*8*pi**2*r1**2*r2*r12
            V = -Z/r1-Z/r2+lam/r12
            fa = [state(s['c'], u, v, w, ea) for s in (S, T)]
            fb = [state(s['c'], u, v, w, eb) for s in (S, T)]
            for n, (i, j) in enumerate(((0, 0), (1, 1), (0, 1))):
                A, B, f, k = (S, T)[i], (S, T)[j], fa[i], fb[j]
                sg = 0.5*(A['par'] if ea else 1)*(B['par'] if eb else 1)
                gr = f[1]*(k[1]+c1*k[3])+f[2]*(k[2]+c2*k[3])+f[3]*(2*k[3]+c1*k[1]+c2*k[2])
                ff = f[0]*k[0]
                res[n] += sg*np.array([np.sum(G*ff), np.sum(G*(0.5*gr+V*ff)),
                                       np.sum(G/r1*(2*(A['E']+B['E']-2*V)*ff-2*gr))/(4*pi)])
    return res
# no repulsion: exact 1s2s
S0, T0 = solve(1, OM, 0)[1], solve(-1, OM, 0)[0]
r0 = second_grid(S0, T0, 0)
assert abs(S0['E']+2.5) < 1e-6 and abs(T0['E']+2.5) < 1e-6
assert abs(2*abs(r0[2, 2])-7/pi) < 1e-4 and abs(2*r0[0, 2]-9/pi) < 1e-4 and abs(2*r0[1, 2]-9/pi) < 1e-4
assert abs(2*abs(delta_direct(S0, T0))-7/pi) < 1e-3
# helium
sing, trip = solve(1, OM, 1), solve(-1, OM, 1)
S, T = sing[1], trip[0]
res = second_grid(S, T, 1)
assert abs(res[0, 0]-1) < 1e-7 and abs(res[1, 0]-1) < 1e-7
assert abs(res[0, 1]-S['E']) < 1e-7 and abs(res[1, 1]-T['E']) < 1e-7
assert abs(S['vir']+2) < 1e-4 and abs(T['vir']+2) < 1e-4
rS, rT, D = 2*res[:, 2]; gap = S['E']-T['E']
states = [sing[0], T, S, trip[1], sing[2]]
dd = np.array([[delta_direct(p, q) for q in states] for p in states])
assert abs(2*dd[2, 2]/rS-1) < 1e-3 and abs(2*dd[1, 1]/rT-1) < 1e-3 and abs(2*dd[1, 2]/D-1) < 1e-3
assert abs(2*(dd[2, 2]-dd[1, 1])/(rS-rT)-1) < 0.05
S1, T1 = solve(1, 10, 1)[1], solve(-1, 10, 1)[0]
rS1, rT1, D1 = 2*second_grid(S1, T1, 1)[:, 2]
assert abs((rS1-rT1)/(rS-rT)-1) < 1e-2 and abs(abs(D1/D)-1) < 1e-3
assert abs((S1['E']-T1['E'])/gap-1) < 1e-3

sig = [np.array(m, complex)/2 for m in ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
I2 = np.eye(2)
s1I = sum(np.kron(np.kron(s, I2), s) for s in sig)
s2I = sum(np.kron(np.kron(I2, s), s) for s in sig)
q2 = 2**-0.5
spin = {1: [[0, q2, -q2, 0]], -1: [[1, 0, 0, 0], [0, q2, q2, 0], [0, 0, 0, 1]]}
def levels(E, par, d1, Cc):
    n = len(E); d2 = d1*np.outer(par, par)
    Hh = Cc*(np.kron(d1, s1I)+np.kron(d2, s2I))
    Q = np.array([np.kron(np.kron(np.eye(n)[i], np.array(sv, float)), nu)
                  for i in range(n) for sv in spin[par[i]] for nu in I2]).T
    assert np.abs(Hh@Q-Q@(Q.T@Hh@Q)).max() < 1e-12*abs(Cc)
    return np.linalg.eigvalsh(Q.T@(Hh+np.kron(np.diag(E), np.eye(8)))@Q)
d2s = 0.5*np.array([[rT, D], [D, rS]])
A_T = C*rT/2; nu = 0.75*abs(C)*rT; M = np.sqrt(3)/4*abs(C*D); mix = M**2/gap
ev = levels([0, gap], [-1, 1], d2s, C)
assert np.abs(ev[:4]-A_T/2).max() < 1e-4*mix
assert abs((ev[6:].mean()-gap)/mix-1) < 1e-4          # third order is |A|/gap
assert abs((-A_T-ev[4:6].mean())/mix-1) < 1e-4
assert abs((ev[6:].mean()-ev[:6].mean()-gap)/(4*mix/3)-1) < 1e-4
assert abs(nu**2/(3*gap)*(D/rT)**2/(ev[6:].mean()-gap)-1) < 1e-4
# synthetic extraction from diagonalized levels, mass terms taken as known
kap = 2*pi/3*Z; K = kap*(rS-rT); dr2 = 1e-10/a0**2
ev3 = levels([kap*rT*dr2, gap+kap*rS*dr2], [-1, 1], d2s, C)
IS = ev3[6:].mean()-ev3[:6].mean()-gap
IS32 = ev3[6:].mean()-ev3[:4].mean()+A_T/2-gap
bias = 4*mix/3/K
assert abs((IS/K-dr2)/bias-1) < 1e-4 and abs((IS-4*mix/3)/K/dr2-1) < 1e-4
assert abs((IS32/K-dr2)/(mix/K)-1) < 1e-4
assert abs(bias) > 0.1*dr2
# neighbouring S states; coupling scaled by +-30 and averaged to cancel third order
E5 = np.array([s['E'] for s in states])-T['E']; par5 = [s['par'] for s in states]
nb = {'3 3S on 2 1S': 3/16*C**2*(2*dd[2, 3])**2/(E5[2]-E5[3]),
      '1 1S on 2 3S': -1/16*C**2*(2*dd[1, 0])**2/(-E5[0]),
      '3 1S on 2 3S': -1/16*C**2*(2*dd[1, 4])**2/(-E5[4]),
      '3 3S on 2 3S': -1/8*C**2*(2*dd[1, 3])**2/(-E5[3])}
ext = 0
for f in (30, -30):
    e5 = levels(E5, par5, dd, f*C); e2 = levels(E5[1:3], par5[1:3], dd[1:3, 1:3], f*C)
    ext += ((e5[8:10].mean()-e5[2:8].mean())-(e2[6:].mean()-e2[:6].mean()))/2/900
assert abs(ext-sum(nb.values())) < 1e-3*sum(abs(x) for x in nb.values())
assert sum(abs(x) for x in nb.values()) < 0.15*4*mix/3

P = lambda l, x, u='', f='.6g': print(f'{l} = {x:{f}} {u}')
P('g_e', ge); P('g_h (helion)', gh); P('m/m_p', mp_ratio); P('alpha', alpha)
P('hartree', Ha, 'eV'); P('bohr', a0, 'A')
P('basis size', len(idx)); P('exponent a', a/a0, '1/A'); P('exponent b', b/a0, '1/A')
P('integral of B_z / moment', flux)
P('C', C*Ha*a0**3, 'eV A^3')
P('E(2 1S)', S['E']*Ha, 'eV', '.5f'); P('E(2 3S)', T['E']*Ha, 'eV', '.5f')
P('gap', gap*Ha, 'eV', '.5f'); P('gap, degree 10', (S1['E']-T1['E'])*Ha, 'eV', '.5f')
P('virial V/T 2 1S', S['vir'], '', '.6f'); P('virial V/T 2 3S', T['vir'], '', '.6f')
P('rho_S', rS/a0**3, 'A^-3'); P('rho_S direct', 2*dd[2, 2]/a0**3, 'A^-3')
P('rho_T', rT/a0**3, 'A^-3'); P('rho_T direct', 2*dd[1, 1]/a0**3, 'A^-3')
P('|D|', abs(D)/a0**3, 'A^-3'); P('|D| direct', abs(2*dd[1, 2])/a0**3, 'A^-3')
P('rho_S-rho_T', (rS-rT)/a0**3, 'A^-3', '.4g'); P('rho_S-rho_T, degree 10', (rS1-rT1)/a0**3, 'A^-3', '.4g')
P('Z^3/pi', Z**3/pi/a0**3, 'A^-3'); P('|D|/(Z^3/pi)', abs(D)*pi/Z**3, '', '.4f')
P('|D| without repulsion', 2*abs(r0[2, 2])/a0**3, 'A^-3'); P('|D|/rho_T', abs(D)/rT, '', '.4f')
P('A (2 3S)', A_T*Ha, 'eV', '.5g'); P('splitting nu', nu*Ha, 'eV', '.5g')
P('matrix element M', M*Ha, 'eV', '.5g'); P('amplitude M/gap', M/gap, '', '.4g')
P('|A|/gap', abs(A_T)/gap, '', '.3g')
P('crude mix (D=Z^3/pi)', 3/16*C**2*(Z**3/pi)**2/gap*Ha, 'eV', '.3g')
print(f'mix = {mix*Ha:.4g} eV = {mix*Ha*kHz:.2f} kHz')
P('mix, diagonalization', (ev[6:].mean()-gap)*Ha, 'eV', '.4g')
P('triplet centroid shift', ev[:6].mean()*Ha, 'eV', '.4g')
print(f'4 mix/3 = {4*mix/3*Ha:.4g} eV = {4*mix/3*Ha*kHz:.2f} kHz')
print(f'K = {K*Ha/a0**2:.4g} eV/A^2 = {K*Ha/a0**2*1e-10*kHz:.1f} kHz/fm^2')
print(f'bias, centroid = {bias*a0**2:.4g} A^2 = {bias*a0**2*1e10:.3f} fm^2')
P('bias, F=3/2 line with first-order A', mix/K*a0**2, 'A^2', '.4g')
P('dr2 input (rough size)', dr2*a0**2, 'A^2', '.1g'); P('size signal K dr2', K*dr2*Ha, 'eV', '.4g')
P('synthetic shift', IS*Ha, 'eV', '.4g')
P('dr2 uncorrected', IS/K*a0**2, 'A^2', '.4g'); P('dr2 corrected', (IS-4*mix/3)/K*a0**2, 'A^2', '.4g')
P('|bias|/dr2', abs(bias)/dr2, '', '.3f')
for k, x in nb.items(): P('line shift, '+k, x*Ha, 'eV', '.2g')
P('neighbour sum', sum(nb.values())*Ha, 'eV', '.2g')
P('neighbour sum/(4 mix/3)', sum(nb.values())/(4*mix/3), '', '.2g')
P('neighbour sum / K', sum(nb.values())/K*a0**2, 'A^2', '.2g')
print('finished without a failed check')
```

It prints:

```
g_e = 2.00232 
g_h (helion) = -4.25525 
m/m_p = 0.000544617 
alpha = 0.00729735 
hartree = 27.2114 eV
bohr = 0.529177 A
basis size = 455 
exponent a = 3.77945 1/A
exponent b = 1.13384 1/A
integral of B_z / moment = 8.37758 
C = -2.08686e-06 eV A^3
E(2 1S) = -58.39491 eV
E(2 3S) = -59.19101 eV
gap = 0.79609 eV
gap, degree 10 = 0.79613 eV
virial V/T 2 1S = -2.000002 
virial V/T 2 3S = -2.000000 
rho_S = 17.6733 A^-3
rho_S direct = 17.6733 A^-3
rho_T = 17.8204 A^-3
rho_T direct = 17.8204 A^-3
|D| = 15.6459 A^-3
|D| direct = 15.6459 A^-3
rho_S-rho_T = -0.1471 A^-3
rho_S-rho_T, degree 10 = -0.1472 A^-3
Z^3/pi = 17.1845 A^-3
|D|/(Z^3/pi) = 0.9105 
|D| without repulsion = 15.0364 A^-3
|D|/rho_T = 0.8780 
A (2 3S) = -1.8594e-05 eV
splitting nu = 2.7891e-05 eV
matrix element M = 1.4138e-05 eV
amplitude M/gap = 1.776e-05 
|A|/gap = 2.34e-05 
crude mix (D=Z^3/pi) = 3.03e-10 eV
mix = 2.511e-10 eV = 60.71 kHz
mix, diagonalization = 2.511e-10 eV
triplet centroid shift = -8.37e-11 eV
4 mix/3 = 3.348e-10 eV = 80.95 kHz
K = -8.873 eV/A^2 = -214.5 kHz/fm^2
bias, centroid = -3.773e-11 A^2 = -0.377 fm^2
bias, F=3/2 line with first-order A = -2.83e-11 A^2
dr2 input (rough size) = 1e-10 A^2
size signal K dr2 = -8.873e-10 eV
synthetic shift = -5.525e-10 eV
dr2 uncorrected = 6.227e-11 A^2
dr2 corrected = 1e-10 A^2
|bias|/dr2 = 0.377 
line shift, 3 3S on 2 1S = -4.6e-12 eV
line shift, 1 1S on 2 3S = -6.2e-13 eV
line shift, 3 1S on 2 3S = 2.7e-13 eV
line shift, 3 3S on 2 3S = 1.9e-14 eV
neighbour sum = -5e-12 eV
neighbour sum/(4 mix/3) = -0.015 
neighbour sum / K = 5.6e-13 A^2
finished without a failed check
```
